# Spontaneous Polarization: Forbidden in Beta-Ga2O3, Allowed Along c in Kappa-Ga2O3

A film of kappa-Ga$_2$O$_3$ with a spontaneous polarization of 20 µC/cm² along its normal carries a bound charge of $1.25\times10^{14}$ elementary charges per cm² on each face, positive on one and negative on the other. A film of beta-Ga$_2$O$_3$, with the same chemical formula, has no spontaneous polarization to supply such a charge. The difference lies in the arrangement of the atoms, and a few point operations are enough to find it.

## The counter-example: beta-Ga$_2$O$_3$

The claim to be tested is that Ga$_2$O$_3$, being a wide-gap semiconductor with partly ionic bonds like GaN, must be spontaneously polarized. A variant says that beta-Ga$_2$O$_3$ must be polar because its monoclinic symmetry is so low. One crystal refutes both.

Beta-Ga$_2$O$_3$ has space group $C2/m$. Let $(x,y,z)$ be fractional coordinates along the lattice vectors $\mathbf a,\mathbf b,\mathbf c$, with $\mathbf b$ perpendicular to the other two. Every atom lies on a mirror plane, and each independent atom at $(x,0,z)$ generates four sites in the conventional cell:

$$
(x,0,z),\quad(-x,0,-z),\quad(x+\tfrac12,\tfrac12,z),\quad(-x+\tfrac12,\tfrac12,-z).
$$

The second site is the inversion image of the first; the last two follow from the centring translation. The free coordinates cancel in the sum of the four positions, which is $\mathbf a+\mathbf b$ whatever $x$ and $z$ are.

Now treat the atoms as point ions with charges $Z=+3$ for Ga and $Z=-2$ for O. The cell has two independent Ga and three independent O atoms, hence 20 ions. In atomic units, where $e=1$, its dipole is

$$
\mathbf d=\sum_j Z_j(\mathbf a+\mathbf b)=(2\times3-3\times2)(\mathbf a+\mathbf b)=0 .
$$

The bonds may be as ionic as one likes: each displacement of charge is matched by an opposite one.

The same result follows without coordinates. Take Cartesian axes with $y$ along $\mathbf b$. The point group $2/m$ contains the identity and

$$
C_2=\mathrm{diag}(-1,1,-1),\quad \sigma=\mathrm{diag}(1,-1,1),\quad C_2\sigma=-I .
$$

A vector left unchanged by the twofold axis $C_2$ must lie along $\mathbf b$. One left unchanged by the mirror $\sigma$ must lie in the $\mathbf a$–$\mathbf c$ plane. Either operation alone would permit a polarization; together they permit none. Their product is inversion, which says it in one line: $\mathbf P=-\mathbf P$, so $\mathbf P=0$.

## What has to be proved

The ion sum hides a difficulty. If one ion of charge $Z$ is counted in the neighbouring cell, the crystal is unchanged but $\mathbf d$ changes by $Z$ times a lattice vector. The formal polarization $\mathbf P=\mathbf d/\Omega$, with $\Omega$ the cell volume, is therefore defined only modulo $\mathbf L/\Omega$, where $\mathbf L$ is any lattice vector. These steps are the polarization quanta.

Inversion symmetry then demands only that $-\mathbf P$ and $\mathbf P$ differ by a quantum, or $2\mathbf P=\mathbf L/\Omega$. Half a quantum is permitted. A chain with charge $+1$ at $0$ and $-1$ at half the period is an example: it has inversion symmetry, yet its cell dipole is minus half a period.

A quantity without this ambiguity is a change of polarization followed continuously. Define the spontaneous polarization as

$$
\mathbf P_s=\tfrac12\left[\mathbf P(\text{crystal})-\mathbf P(\text{inverted crystal})\right],
$$

where the two structures are joined by a continuous path of atomic displacements. Along the path the cell is held fixed, the applied field is zero, the crystal stays insulating, and the point operations of the crystal are kept. The factor one half appears because inversion reverses the polarization, so the full change is twice the value for one orientation.

**Statement.** For every point operation $R$ of the crystal, $R\mathbf P_s=\mathbf P_s$. Consequently $\mathbf P_s=0$ in beta-Ga$_2$O$_3$, while in kappa-Ga$_2$O$_3$ it may be nonzero, and then lies along $\mathbf c$.

## Proof

Represent the crystal by charges $q_i$ at positions $\mathbf r_i$ in one cell. The nuclei and core electrons are point charges. The electrons in filled bands are represented by charges $-1$ at their Wannier centres, the mean positions of localized orbitals built from those bands. The sum of these centres is defined modulo a lattice vector, as for the ions.

A space-group operation moves each point to $\mathbf r_i'=R\mathbf r_i+\boldsymbol\tau$, where $\boldsymbol\tau$ may be a fraction of a lattice vector. The new dipole is

$$
\sum_i q_i\mathbf r_i'=R\sum_i q_i\mathbf r_i+\boldsymbol\tau\sum_i q_i=R\mathbf d ,
$$

because the cell is neutral. This is why the point group decides the matter and the translations in screw axes and glide planes do not.

The operation maps the crystal onto itself, so the new dipole describes the same crystal and can differ from $\mathbf d$ only by a lattice vector:

$$
(R-I)\,\mathbf P=\mathbf L_R/\Omega .
$$

Let $\lambda$ label the structures along the path. The left side varies continuously with $\lambda$, whereas the right side belongs to a discrete set. A continuous quantity confined to a discrete set is constant. Subtracting the two ends of the path therefore removes $\mathbf L_R$:

$$
(R-I)\left[\mathbf P(\text{crystal})-\mathbf P(\text{inverted crystal})\right]=0 .
$$

Division by two gives $R\mathbf P_s=\mathbf P_s$. For beta-Ga$_2$O$_3$, $R=-I$ gives $\mathbf P_s=0$, even if the formal polarization were half a quantum.

Each condition has a role. If the path passes through a metal, the Wannier centres lose their meaning. If it breaks the symmetry, the change may include an additional quantum in a forbidden direction. Along an allowed direction, the changes on two symmetric paths can also differ by whole quanta, so the value of $\mathbf P_s$ there belongs to the chosen path.

## Kappa-Ga$_2$O$_3$: one direction survives

Kappa-Ga$_2$O$_3$ is orthorhombic, with space group $Pna2_1$ and point group $mm2$. With $x,y,z$ along $\mathbf a,\mathbf b,\mathbf c$, the operations other than the identity act on $\mathbf P_s$ as follows:

- the twofold axis along $\mathbf c$ gives $(-P_a,-P_b,P_c)$;
- the mirror perpendicular to $\mathbf b$ gives $(P_a,-P_b,P_c)$;
- the mirror perpendicular to $\mathbf a$ gives $(-P_a,P_b,P_c)$.

Invariance requires $P_a=P_b=0$. No operation reverses $P_c$, so symmetry leaves it free. It fixes neither its size nor its sign, and does not forbid an accidental zero.

The atomic positions show what carries $P_c$. An atom at $(x,y,z)$ generates

$$
\begin{aligned}
&(x,y,z), && (-x,-y,z+\tfrac12),\\
&(x+\tfrac12,-y+\tfrac12,z), && (-x+\tfrac12,y+\tfrac12,z+\tfrac12).
\end{aligned}
$$

The $x$ coordinates add to 1, and so do the $y$ coordinates, but the $z$ coordinates add to $4z+1$. There are four independent Ga and six independent O atoms, hence 40 ions per cell, and $\sum_jZ_j=4\times3-6\times2=0$. The terms without $z_j$ therefore cancel, leaving

$$
P_c=\frac{c}{\Omega}\sum_jZ_j(4z_j+1)=\frac{4c}{\Omega}\sum_jZ_jz_j
\quad\text{modulo }\frac{c}{\Omega}.
$$

A relative shift of Ga and O along $\mathbf c$ changes this sum. A common shift does not, again because of neutrality.

With rough lattice lengths $a=5.05$ Å, $b=8.70$ Å and $c=9.28$ Å, the quantum along $\mathbf c$ is $c/\Omega=1/(ab)$, or 36.5 µC/cm² once the elementary charge is restored. This is no larger in order of magnitude than the polarization itself, so a formal value taken without a path can mislead.

## Counting allowed components

The same test works for any point group $G$ with $|G|$ operations. Form the average

$$
M=\frac1{|G|}\sum_{R\in G}R .
$$

Multiplying the sum by any $R$ merely reorders it, so $RM=M$ and every vector $M\mathbf v$ is invariant. Conversely, an invariant vector obeys $M\mathbf v=\mathbf v$. Thus $M$ projects onto the allowed polarizations. Its eigenvalues are 0 and 1, and its trace counts them:

$$
n=\frac1{|G|}\sum_{R\in G}\mathrm{tr}\,R .
$$

For $2/m$, $n=(3-1-3+1)/4=0$. For $mm2$, $n=(3-1+1+1)/4=1$. The group 222, with three perpendicular twofold axes, gives $n=(3-1-1-1)/4=0$ although it lacks inversion. Inversion is thus sufficient to forbid spontaneous polarization but not necessary: the absence of inversion does not make a crystal polar.

Uniform strain needs a separate count. To first order it adds $P_i=\sum_{jk}e_{ijk}\eta_{jk}$, with $\eta_{jk}$ the symmetric strain. Inversion reverses $P_i$ but not $\eta_{jk}$, so every $e_{ijk}$ vanishes in beta-Ga$_2$O$_3$. In $mm2$ the mirrors allow coefficients whose indices contain $x$ an even number of times and $y$ an even number of times. These are $e_{zxx},e_{zyy},e_{zzz},e_{xxz}$ and $e_{yyz}$: five independent coefficients, since $\eta_{jk}=\eta_{kj}$.

## Electrons shared between atoms

A small quantum model illustrates the same rule when electrons are allowed to spread beyond single ions. It is a toy crystal, not a calculation of Ga$_2$O$_3$. It has the kappa lattice and symmetry, with one cation orbit at $(0.15,0.10,0.25+0.04\lambda)$ and one anion orbit at $(0.10,0.35,0.25)$. Each site has one spinless orbital, at $+3$ eV on cations and $-3$ eV on anions. Sites a distance $r<6$ Å apart are coupled by $(1\text{ eV})\exp(-r/1.5\text{ Å})$. Four electrons fill the lower bands, and each cation has a core charge $+1$.

At $\lambda=0$ all atoms lie on the planes $z=1/4$ and $3/4$, and $z\to\tfrac12-z$ is an additional mirror. The ends $\lambda=\pm1$ are mirror images. They are also inversion images, because this mirror combined with the twofold screw is an inversion.

Without coupling, the four cations give $P_s=4\times0.04=0.160$ quantum. With coupling, diagonalizing the Hamiltonian and evaluating Berry phases on $4\times4$ strings of 12 wavevectors gives 0.1595 quantum, or 5.8 µC/cm², with $P_a$ and $P_b$ unchanged along the path. The gap stays above 5 eV, as the argument requires.

A toy crystal with beta symmetry uses the rough cell $a=12.2$ Å, $b=3.04$ Å, $c=5.80$ Å, $\beta=103.8^\circ$, with cations at $(0.10,0,0.80)$, anions at $(0.30,0,0.40)$ and the same couplings. The same method gives zero polarization modulo a quantum. Shifting all four cations by $0.02\,\mathbf a$ destroys the inversion centre, and a component of 0.080 quantum along $\mathbf a$ appears. The ion estimate is $4\times0.02=0.08$. The mirror survives, so a component along $\mathbf c$ is allowed as well; here it is only about $-0.0003$ quantum. In both toys the sharing is weak, about 0.003 electron per cation, which is why the results stay close to the ion estimates. That stronger sharing cannot evade the rule follows from the proof, not from these numbers; only broken symmetry lifts it.

## What the allowed component does in a film

Consider a single-domain kappa film, 20 nm thick, with $\mathbf c$ along its normal and no field outside. Take $P_s=20$ µC/cm², relative permittivity $\epsilon_r=10$ and gap $E_g=4.9$ eV. Symmetry supplies none of these values. The symbols $e$ and $\epsilon_0$ are now written out; in atomic units they are 1 and $1/4\pi$.

The bound density is

$$
\frac{P_s}{e}=\frac{20\ \mu\text{C/cm}^2}{1.602\times10^{-13}\ \mu\text{C}}
=1.25\times10^{14}\ \text{cm}^{-2}.
$$

Without free charge, the displacement $\epsilon_r\epsilon_0F+P_s$ is continuous across the face and zero outside. Hence $F=-P_s/(\epsilon_r\epsilon_0)$: the field opposes the polarization. Since $\epsilon_0=0.08854$ µC/cm² per MV/cm, its size is $20/0.8854=22.6$ MV/cm.

At this field the electron energy changes by the whole gap over $E_g/(e|F|)=2.17$ nm. In a thicker film at equilibrium, electrons collect at the positively bound face and holes at the other. If the energy drop is then held at $E_g$, the field in 20 nm is 2.45 MV/cm. The screening density $n$ follows from the remaining displacement:

$$
en=P_s-\epsilon_r\epsilon_0|F|=20-0.8854\times2.45=17.8\ \mu\text{C/cm}^2,
$$

or $n=1.11\times10^{14}$ cm$^{-2}$. In the limit of a very thick film the field tends to zero and $n$ tends to $P_s/e$.

A beta film with the same permittivity and an internal field of 2.45 MV/cm acquires $\epsilon_0(\epsilon_r-1)F=1.95$ µC/cm². That polarization is induced: it reverses with the field and vanishes when the field is removed.

## How far the film model can be trusted

The unscreened field cannot persist in a thick film. For a rough breakdown field of 8 MV/cm, the compensated fraction of the bound charge must be at least $1-0.8854\times8/20=0.65$.

Tunnelling between the bands can supply carriers at first. Let $E$ be the energy measured from one band edge inside the gap. With the electron mass $m=0.3m_e$ used for simplicity at both edges (a heavier hole mass would make tunnelling weaker), a two-band decay constant $\sqrt{2mE(1-E/E_g)}/\hbar$, and $dx=dE/(e|F|)$, the exponent in the tunnelling probability is

$$
S=\frac{2\sqrt{2m}}{\hbar e|F|}\int_0^{E_g}\!\sqrt{E(1-E/E_g)}\,dE
=\frac{\pi\sqrt{2m}\,E_g^{3/2}}{4\hbar e|F|},
$$

because the integral equals $\pi E_g^{3/2}/8$. This gives $S=10.6$ at the unscreened field but 98 at 2.45 MV/cm. Tunnelling therefore shuts off before the ideal equilibrium is reached; in this two-band model the field falls to about 5 MV/cm within a day but needs centuries to reach 4 MV/cm. Thermal generation across the gap does not help at room temperature, where the intrinsic density is of order $10^{-22}$ cm$^{-3}$; light above the gap, dopants, defects or charge from the surroundings must do the rest.

The carriers also need energy to occupy their layers. For one subband the filling energy is $\pi\hbar^2n/m$: 0.89 eV for electrons, far above the thermal energy of 0.026 eV at 300 K, and 0.09 eV for holes of assumed mass $3m_e$. The lowest level of an infinite triangular well, $2.338(\hbar^2e^2F_w^2/2m)^{1/3}$, with $F_w$ the mean of the unscreened and screened fields, adds 1.37 and 0.63 eV. If the layers had no thickness, these 2.98 eV would raise the field by 1.49 MV/cm and lower $n$ by about 7%. But a carrier in a triangular well with lowest level $E_1$ lies at a mean depth $2E_1/(3eF_w)$, here 0.73 nm for electrons and 0.34 nm for holes. The stronger field within these depths supplies about 2.1 eV of the drop. In this one-subband estimate only the remaining 0.8 eV or so raises the field in the interior. The triangular well is crude: a self-consistent solution puts the lowest levels near 1.8 and 0.8 eV, places about a tenth of the electrons in a second subband, and leaves about 1 eV. Either way $n$ falls by just 2 or 3%. The electron energies reach about 2.5 eV above the band edge, where a constant mass is itself only a rough guide.

The other corrections amount to a few per cent. A permittivity of 15 would lower $n$ by 6%. For an assumed piezoelectric coefficient of 100 µC/cm², 1% strain changes $P_s$ by 1 µC/cm². For an assumed pyroelectric coefficient of 0.002 µC/(cm² K), heating by 150 K changes it by 0.3 µC/cm².

The chosen polarization, gap and permittivity are rough typical values for kappa-Ga$_2$O$_3$. Real films break two assumptions more seriously. Compensating charge may sit in traps, dopants or surface ions, and holes in Ga$_2$O$_3$ tend to localize in a distortion of the lattice instead of forming a mobile layer. Such effects can lower the mobile density from $1.11\times10^{14}$ cm$^{-2}$ to zero without changing $P_s$. Domains of opposite $\mathbf c$ matter too: if they fill a fraction $f$ of the area, the mean polarization is $(1-2f)P_s$. Domains rotated about $\mathbf c$ leave it unchanged, since the rotation does not move a vector along its own axis.

The zero for beta-Ga$_2$O$_3$ also has its limits. A surface, an interface, a charged defect or a strain gradient can remove the inversion centre locally and allow a dipole there. Such a dipole belongs to that disturbance, not to the uniform crystal.
